\section*{Hill's infinite determinant for a one-dimensional crystal}

\paragraph{The statement.}
Let $\theta_0,\theta_1,\theta_2,\dots$ be real, with $\sum_{n\ge1}|\theta_n|<\infty$ and $\theta_0\neq4m^2$ for every integer $m$. Hill's equation is
\begin{equation}
y''+\Bigl(\theta_0+2\sum_{n\ge1}\theta_n\cos 2nz\Bigr)y=0 ,
\label{hill}
\end{equation}
and a Bloch solution has the form
\begin{equation}
y=e^{i\nu z}\sum_m c_m e^{2imz}.
\label{bloch}
\end{equation}
Here $m$ and $n$ as matrix indices run over all integers, $m$ labels the row, and $s=\sqrt{\theta_0}$ is either root. The exponents $\nu$ are the solutions of
\begin{equation}
\sin^2\frac{\pi\nu}{2}=\Delta(0)\,\sin^2\frac{\pi s}{2},
\label{result}
\end{equation}
where $\Delta(0)$ is the determinant with unit diagonal and off-diagonal elements $\theta_{|m-n|}/(\theta_0-4m^2)$.

\paragraph{Beside ``insert the Fourier series''.}
The periodic factor of a Bloch solution is twice continuously differentiable, so its $c_m$ are absolutely summable and the series may be multiplied term by term. Since $2\cos2nz=e^{2inz}+e^{-2inz}$, each pair of coefficients a distance $n$ apart is coupled with weight $\theta_n$:
\begin{equation}
\bigl[\theta_0-(\nu+2m)^2\bigr]c_m+\sum_{n\neq m}\theta_{|m-n|}\,c_n=0 .
\label{rows}
\end{equation}

\paragraph{Beside ``a crystal potential''.}
Take a model of an aluminium wiring film, with a local pseudopotential averaged over the planes normal to $[111]$. Averaging keeps the Fourier components whose reciprocal vectors lie along $[111]$. In an fcc lattice with cubic edge $a$ these are the multiples of $(2\pi/a)(1,1,1)$, so the average has period $d=a/\sqrt3$. Inversion through an atom makes it even about an atomic plane $x=0$:
\begin{equation}
V(x)=V_0+2\sum_{n\ge1}V_n\cos\frac{2\pi n x}{d}.
\label{potential}
\end{equation}
The electron has the free mass $m_e$ and no wavevector along the planes, and it feels $V(x)$ alone. With $x=zd/\pi$, the Schr\"odinger equation at energy $E$ becomes (\ref{hill}) with
\begin{equation}
\theta_0=\frac{E-V_0}{\varepsilon},\qquad
\theta_n=-\frac{V_n}{\varepsilon},\qquad
\varepsilon=\frac{\hbar^2\pi^2}{2m_ed^2},
\label{scale}
\end{equation}
and the wavevector is $k=\pi\nu/d$. The assumed parameters are $a=$ 0.40~nm, $V_1=$ 0.5~eV and $V_2=$ 0.3~eV, with $V_n=0$ for $n\ge3$. They give $\varepsilon=$ 7.05~eV. The energy considered is $E-V_0=$ 5~eV, hence $\theta_0=$ 0.709.

\paragraph{Wrong attempt: the rows are left undivided.}
The argument from here to (\ref{w4}) is wrong and ends in a wrong answer. It takes the determinant of (\ref{rows}) as it stands,
\begin{equation}
D(\nu)=\lim_{N\to\infty}D_N(\nu),
\label{w1}
\end{equation}
where $D_N(\nu)$ is the determinant of the rows and columns $-N,\dots,N$, with diagonal $\theta_0-(\nu+2m)^2$ and off-diagonal elements $\theta_{|m-n|}$. Replacing $\nu$ by $\nu+2$ relabels the rows, so $D$ is declared periodic. It is also declared even, entire and of no faster growth than $\sin^2(\pi\nu/2)$, which leaves
\begin{equation}
D(\nu)=D(0)+C\sin^2\frac{\pi\nu}{2}.
\label{w2}
\end{equation}
For vanishing potential the zeros lie at $\nu=\pm s$. Setting $D(0)=1$ in that case gives
\begin{equation}
C=-\frac{1}{\sin^2(\pi s/2)} ,
\label{w3}
\end{equation}
and this $C$ is kept when the potential is switched on. The wrong answer is
\begin{equation}
\sin^2\frac{\pi\nu}{2}=D(0)\,\sin^2\frac{\pi s}{2}\qquad\mbox{(wrong)}.
\label{w4}
\end{equation}
Three rows, with $\theta_n=0$ for $n\ge3$, supply the value
\begin{equation}
D_1(0)=(\theta_0-4-\theta_2)\bigl[\theta_0(\theta_0-4+\theta_2)-2\theta_1^2\bigr].
\label{three}
\end{equation}
In the model $D_1(0)=$ 7.71, and the right side of (\ref{w4}) becomes 7.25. As this exceeds 1, the attempt places the energy in a gap.

\paragraph{The symptom.}
Switch the potential off. Equation (\ref{hill}) is then $y''+\theta_0y=0$, with exponent $\nu=s$, whereas (\ref{w4}) with three rows demands
\begin{equation}
\sin^2\frac{\pi\nu}{2}=\theta_0(\theta_0-4)^2\sin^2\frac{\pi s}{2}.
\label{symptom}
\end{equation}
At the chosen $\theta_0$ the right side is 7.22, so the attempt finds a gap even for a free electron. With five rows the right side gains the further factor $(\theta_0-16)^2=$ 234.

\paragraph{The faulty line.}
It is (\ref{w1}): the limit is assumed to exist. Let $\Delta_N(0)$ be the finite determinant whose row $m$ has been divided by $\theta_0-4m^2$. Taking these factors out of the rows gives
\begin{equation}
D_N(0)=\Delta_N(0)\prod_{m=-N}^{N}(\theta_0-4m^2).
\label{factor}
\end{equation}
The factors grow without bound, so the product diverges in magnitude. The next comment shows that $\Delta_N(0)$ has a finite limit $\Delta(0)$. Whenever $\Delta(0)\neq0$, it follows that $|D_N(0)|\to\infty$. The normalisation used for (\ref{w3}) fails with it, because for vanishing potential $D_N(0)$ is the product in (\ref{factor}) and not 1.

Dividing a row by a nonzero number moves no zero of a finite determinant. The truncated equation $D_N(\nu)=0$ therefore has the same roots as its divided form, wherever no divisor vanishes. What the slip spoils is the value at $\nu=0$ that enters (\ref{w4}).

\paragraph{Mended derivation, beside ``the determinant converges''.}
Divide row $m$ of (\ref{rows}) by its own diagonal element. The matrix becomes $1+B(\nu)$, where $B$ has zero diagonal and
\begin{equation}
B_{mn}(\nu)=\frac{\theta_{|m-n|}}{\theta_0-(\nu+2m)^2}\qquad(m\neq n).
\label{b}
\end{equation}
Let $\Delta(\nu)$ be its determinant; at $\nu=0$ it is the $\Delta(0)$ of (\ref{result}). The sum of the moduli of all elements of $B$ is
\begin{equation}
S(\nu)=2\sum_{n\ge1}|\theta_n|\;\sum_m\frac{1}{|\theta_0-(\nu+2m)^2|},
\label{sum}
\end{equation}
which is finite unless a divisor vanishes, since the last terms fall as $1/m^2$. Define
\begin{equation}
\Pi_N=\prod_{m=-N}^{N}\Bigl(1+\sum_{n=-N}^{N}|B_{mn}|\Bigr)\le e^{S}.
\label{pi}
\end{equation}
Every term in the expansion of the finite determinant $\Delta_N$ occurs, in modulus, in the expansion of $\Pi_N$. The terms added on passing from $N$ to $M>N$ are therefore bounded by $\Pi_M-\Pi_N$. The sequence $\Pi_N$ increases and is bounded, so $\Delta_N$ converges, and
\begin{equation}
|\Delta(\nu)-1|\le e^{S(\nu)}-1 .
\label{bound}
\end{equation}
The convergence is uniform on compact sets of $\nu$ on which no divisor vanishes, so $\Delta(\nu)$ is analytic there.

\paragraph{Beside ``a zero means a solution''.}
A matrix with absolutely summable elements is a trace-class operator on square-summable sequences. By Fredholm's theorem $\Delta(\nu)=0$ if and only if $(1+B)c=0$ has a nonzero square-summable solution. For such a $c$ the equation itself gives $c_m=O(m^{-2})$, so the $c_m$ are absolutely summable. By (\ref{rows}) the numbers $m^2c_m$ are then absolutely summable too, and (\ref{bloch}) may be differentiated twice term by term. It is a Bloch solution.

\paragraph{Beside ``remove the poles''.}
Define
\begin{equation}
F(\nu)=\Delta(\nu)\Bigl[\sin^2\frac{\pi\nu}{2}-\sin^2\frac{\pi s}{2}\Bigr].
\label{f}
\end{equation}
The bracket equals $\sin[\pi(\nu-s)/2]\,\sin[\pi(\nu+s)/2]$. The divisor of row $m$ has simple zeros at $\nu=-2m\pm s$, because $s\neq0$. At any such point the order of the zero of the bracket equals the number of rows whose divisor vanishes, which is one, or two if $s$ is an odd integer. Multiplying those rows by their divisors uses up the zeros of the bracket and leaves a nonzero analytic factor. The remaining determinant still converges, since finitely many rows have changed. Hence $F$ is entire, and for every $\nu$ a Bloch solution exists if and only if $F(\nu)=0$.

\paragraph{Beside ``by periodicity''.}
The substitution $\nu\to\nu+2$ shifts the row and column labels of the convergent determinant by one, and $\nu\to-\nu$ reverses their order. Neither changes its value, so $F$ has period 2 and is even.

\paragraph{Beside ``by Liouville's theorem''.}
Write $\nu=u+iv$ with $-1\le u\le1$, and let $v^2>|\theta_0|$. Then
\begin{equation}
|\theta_0-(\nu+2m)^2|\ge(u+2m)^2+v^2-|\theta_0| .
\label{far}
\end{equation}
For $m\neq0$ one has $(u+2m)^2\ge(2|m|-1)^2$. The sum over $m$ in (\ref{sum}) is thus bounded independently of $u$ by a convergent series whose terms all decrease to zero as $|v|\to\infty$. So $S\to0$, and (\ref{bound}) gives $\Delta(\nu)\to1$ uniformly in $u$.

Now consider
\begin{equation}
Q(\nu)=\frac{F(\nu)-\sin^2(\pi\nu/2)+\Delta(0)\sin^2(\pi s/2)}{\sin^2(\pi\nu/2)} .
\label{q}
\end{equation}
The numerator vanishes at $\nu=0$ and is even, so its zero there is at least double. By periodicity the same holds at every even integer, and these zeros cancel the double zeros of the denominator. Thus $Q$ is entire with period 2. It tends to $1-1+0=0$ as $|v|\to\infty$, so it is bounded. By Liouville's theorem $Q$ is constant, and the constant is 0. Therefore
\begin{equation}
F(\nu)=\sin^2\frac{\pi\nu}{2}-\Delta(0)\sin^2\frac{\pi s}{2},
\label{final}
\end{equation}
and $F(\nu)=0$ is (\ref{result}).

\paragraph{The size of the error in the film.}
When the right side of (\ref{w4}) exceeds 1, put $\nu=1+i\kappa$ with $\kappa>0$. Then $\sin^2(\pi\nu/2)=\cosh^2(\pi\kappa/2)$, which fixes the false $\kappa$. The table compares the undivided and divided determinants of the model.

\begin{center}
\begin{tabular}{cccc}
$N$ & $\log_{10}D_N(0)$ & false $\kappa$ & $\Delta_N(0)$ \\
\hline
1 & 0.887 & 1.05 & 1.004087 \\
2 & 3.26 & 2.81 & 1.004197 \\
3 & 6.35 & 5.08 & 1.004147
\end{tabular}
\end{center}

With $N=$ 30 the divided determinant is 1.004134. The right side of (\ref{result}) is then 0.944, which lies between 0 and 1, so $\nu$ is real. In the interval from 0 to 1 it is $\nu=$ 0.8474, against $s=$ 0.8421 for the free electron. The corresponding wavevector is $k=$ 11.5~$\mathrm{nm}^{-1}$.

The three-row wrong answer has instead the real part $\pi/d=$ 13.6~$\mathrm{nm}^{-1}$ and the imaginary part $\pi\kappa/d=$ 14.3~$\mathrm{nm}^{-1}$. Over one plane spacing $z$ grows by $\pi$, so the false wave shrinks in amplitude by the factor $e^{-\pi\kappa}=$ 0.0371, while the correct Bloch wave keeps its modulus from plane to plane. The slip turns a propagating state of the model film into a decaying one, and each enlargement of the determinant in the table makes the false decay faster.